# Why conduction edges at K do not hop in 2H bilayer MoS2: a program that tests the result

```python
"""Interlayer hopping at K in a 2H bilayer of MoS2 type.

Result under test: at K the conduction edges of the two layers have different
threefold-rotation (C3) eigenvalues, so their interlayer matrix element is zero;
the valence edges have equal eigenvalues and do hop.
Symbols: m = angular momentum of the Mo d orbital; C3 eigenvalue =
exp(-2 pi i J/3); v, c, u = valence edge, conduction edge, next even d band.
Energies in eV, lengths in angstrom. The model has Mo d and S p orbitals with
round Slater-Koster parameters; it is not a first-principles calculation.
"Edge" means the state at K that is the band edge in the real monolayer; the
model's own band extrema lie away from K.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag

# ---------------- round model parameters ----------------
A_LAT, S_HEIGHT, LAYER_DIST = 3.2, 1.6, 6.2
E_D0, E_D1, E_D2, E_P = 0.0, 0.0, -1.3, -4.0
PD = (-4.0, 0.6)              # Mo-S sigma, pi
DD = (-0.8, 0.4, 0.0)         # Mo-Mo sigma, pi, delta
PP_INTER = (0.8, -0.1)        # interlayer S-S sigma, pi at nearest distance
DECAY = 0.5                   # decay length of interlayer hopping
SOC = 0.08                    # Mo spin-orbit constant in SOC * L.S
MASS, TEMP = 0.5, 300.0       # assumed conduction mass / m_e (not the model's), temperature in K
SLIP, FIELD_MV_CM = 0.1, 1.0

a1 = A_LAT * np.array([1.0, 0.0, 0.0])
a2 = A_LAT * np.array([0.5, np.sqrt(3) / 2, 0.0])
SITE_B = (a1 + a2) / 3
Z = np.array([0.0, 0.0, 1.0])
K = np.array([4 * np.pi / (3 * A_LAT), 0.0, 0.0])
CELLS = [i * a1 + j * a2 for i in range(-5, 6) for j in range(-5, 6)]
GAP_S = LAYER_DIST - 2 * S_HEIGHT
R_SS = np.sqrt(A_LAT**2 / 3 + GAP_S**2)

# d orbitals as unit-norm symmetric traceless tensors: xy, yz, zx, x2-y2, z2
Q = np.zeros((5, 3, 3))
for n, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)]):
    Q[n, i, j] = Q[n, j, i] = 1 / np.sqrt(2)
Q[3] = np.diag([1, -1, 0]) / np.sqrt(2)
Q[4] = np.diag([-1, -1, 2]) / np.sqrt(6)
SIZE = {"d": 5, "p": 3}


def components(kind, n):
    """Sigma amplitude and pi vector of every orbital relative to direction n."""
    if kind == "p":
        return n, np.eye(3) - np.outer(n, n)
    qn = Q @ n
    along = qn @ n
    return np.sqrt(1.5) * along, np.sqrt(2) * (qn - np.outer(along, n))


def hop(left, right, n, V):
    s1, p1 = components(left, n)
    s2, p2 = components(right, n)
    sig, pi = np.outer(s1, s2), p1 @ p2.T
    out = V[0] * sig + V[1] * pi
    if left == right == "d":
        out = out + V[2] * (np.eye(5) - sig - pi)
    return -out if (left, right) == ("d", "p") else out


def lattice_sum(left, right, k, law):
    rows = []
    for kl, tl in left:
        row = []
        for kr, tr in right:
            mat = np.zeros((SIZE[kl], SIZE[kr]), complex)
            for R in CELLS:
                vec = R + tr - tl
                r = np.sqrt(vec @ vec)
                V = law(kl + kr, r) if r > 1e-6 else None
                if V is not None:
                    mat += np.exp(1j * (k @ vec)) * hop(kl, kr, vec / r, V)
            row.append(mat)
        rows.append(row)
    return np.block(rows)


def make_layer(shift, z, orientation):
    sulfur = shift + orientation * SITE_B
    return [("d", shift + z * Z), ("p", sulfur + (z + S_HEIGHT) * Z),
            ("p", sulfur + (z - S_HEIGHT) * Z)]


def monolayer(layer, k, pd=PD):
    def law(pair, r):
        if r > 3.3 or pair == "pp":
            return None
        return DD if pair == "dd" else pd
    onsite = np.diag([E_D2, E_D1, E_D1, E_D2, E_D0] + [E_P] * 6)
    return onsite + lattice_sum(layer, layer, k, law)


def near_law(pair, r):
    if pair != "pp" or r > 4.2:
        return None
    return np.array(PP_INTER) * np.exp(-(r - R_SS) / DECAY)


def wide_law(pair, r):
    if r > 9.0:
        return None
    table = {"pp": PP_INTER, "dd": (-0.3, 0.1, 0.05)}
    return np.array(table.get(pair, (-0.8, 0.2))) * np.exp(-(r - R_SS) / DECAY)


def join(h1, h2, v):
    return np.block([[h1, v], [v.conj().T, h2]])


# ---------------- threefold rotation and angular momentum ----------------
co, si = np.cos(2 * np.pi / 3), np.sin(2 * np.pi / 3)
ROT = np.array([[co, -si, 0], [si, co, 0], [0, 0, 1]])
ROT_ORB = {"p": ROT, "d": np.einsum("bij,ik,akl,jl->ba", Q, ROT, Q, ROT)}


def rotation(layer):
    G = ROT @ K - K
    return block_diag(*[np.exp(1j * (G @ t)) * ROT_ORB[kind] for kind, t in layer])


def label_J(state, U):
    ev = np.vdot(state, U @ state)
    assert abs(abs(ev) - 1) < 1e-8
    return int(round(-np.angle(ev) * 3 / (2 * np.pi))) % 3


L = []
for axis in range(3):
    gen = np.zeros((3, 3))
    i, j = (axis + 1) % 3, (axis + 2) % 3
    gen[j, i], gen[i, j] = 1, -1
    L.append(1j * np.array([[np.trace(qb @ (gen @ qa + qa @ gen.T)) for qa in Q]
                            for qb in Q]))


def mo_momentum(state):
    d = state[:5]
    return np.vdot(d, L[2] @ d).real / np.vdot(d, d).real


# ---------------- monolayer edges against closed forms ----------------
lay1 = make_layer(0 * Z, 0.0, 1)
lay2 = make_layer(SITE_B, LAYER_DIST, -1)
H1, H2 = monolayer(lay1, K), monolayer(lay2, K)
e1, x1 = np.linalg.eigh(H1)
e2, x2 = np.linalg.eigh(H2)
U1, U2 = rotation(lay1), rotation(lay2)
BANDS = {"v": 6, "c": 7, "u": 8}      # seven filled bands per layer

bond2 = A_LAT**2 / 3 + S_HEIGHT**2
s, c = A_LAT / np.sqrt(3 * bond2), S_HEIGHT / np.sqrt(bond2)
g = {"c": 3 * s * ((c**2 - s**2 / 2) * PD[0] - np.sqrt(3) * c**2 * PD[1]),
     "v": 3 / np.sqrt(2) * s * (np.sqrt(3) / 2 * s**2 * PD[0] + (1 + c**2) * PD[1]),
     "u": 3 * c * s**2 * (np.sqrt(3) / 2 * PD[0] - PD[1])}
d0 = E_D0 - 3 * (DD[0] + 3 * DD[2]) / 4
d2 = E_D2 - 1.5 * (0.75 * DD[0] + 0.25 * DD[2] + DD[1])
weight = {}
for b, dlev in (("v", d2), ("c", d0), ("u", d2)):
    energy = (dlev + E_P) / 2 + np.sqrt(((dlev - E_P) / 2)**2 + g[b]**2)
    weight[b] = g[b]**2 / (g[b]**2 + (energy - E_P)**2)
    assert abs(energy - e1[BANDS[b]]) < 1e-9
    assert abs(weight[b] - np.sum(abs(x1[5:, BANDS[b]])**2)) < 1e-9
assert abs(g["v"]) < abs(g["u"])

labels, momenta = {}, {}
for b, n in BANDS.items():
    m1, m2 = mo_momentum(x1[:, n]), mo_momentum(x2[:, n])
    J1, J2 = label_J(x1[:, n], U1), label_J(x2[:, n], U2)
    assert abs(m1 + m2) < 1e-8
    assert J1 == round(m1) % 3 and J2 == (round(m2) + 1) % 3
    labels[b], momenta[b] = (J1, J2), (round(m1), round(m2))
assert labels["v"][0] == labels["v"][1] and labels["c"][0] != labels["c"][1]
assert labels["c"][0] == labels["u"][1] and labels["u"][0] == labels["c"][1]

# ---------------- interlayer hopping in the 2H bilayer ----------------
V12 = lattice_sum(lay1, lay2, K, near_law)
HB = join(H1, H2, V12)
UB = block_diag(U1, U2)
assert np.max(abs(UB @ HB - HB @ UB)) < 1e-9


def element(xa, v, xb, n):
    return abs(np.vdot(xa[:, n], v @ xb[:, n]))


tv, tc = element(x1, V12, x2, 6), element(x1, V12, x2, 7)
n_par2 = (A_LAT**2 / 3) / R_SS**2
tv_formula = weight["v"] / 2 * 1.5 * abs(PP_INTER[0] - PP_INTER[1]) * n_par2
assert abs(tv - tv_formula) < 1e-9 and tc < 1e-10
V_wide = lattice_sum(lay1, lay2, K, wide_law)
tv_wide, tc_wide = element(x1, V_wide, x2, 6), element(x1, V_wide, x2, 7)
assert tc_wide < 1e-10 and tv_wide > 5e-3

eb = np.linalg.eigvalsh(HB)
split_v, split_c = eb[13] - eb[12], eb[15] - eb[14]
assert abs(split_v / (2 * tv) - 1) < 0.02 and split_c < 1e-9
shift_c = eb[14] - e1[7]
to_other = abs(x2.conj().T @ V12.conj().T @ x1[:, 7])**2
terms = to_other / (e1[7] - e2 + np.where(to_other < 1e-18, 1e3, 0.0))
shift_second = terms.sum()
assert abs(shift_second / shift_c - 1) < 0.10
assert np.argmax(abs(terms)) == BANDS["u"]

# ---------------- controls: stacking and valence chirality ----------------
stack_results = {}
for orient in (-1, 1):
    for name, shift in (("A", 0 * Z), ("B", SITE_B), ("C", -SITE_B)):
        other = make_layer(shift, LAYER_DIST, orient)
        eo, xo = np.linalg.eigh(monolayer(other, K))
        vo, uo = lattice_sum(lay1, other, K, near_law), rotation(other)
        for b in ("v", "c"):
            n = BANDS[b]
            t = element(x1, vo, xo, n)
            same = label_J(x1[:, n], U1) == label_J(xo[:, n], uo)
            assert (t > 1e-3) == same and (same or t < 1e-10)
            stack_results[orient, name, b] = t

PD_REV = (-2.6, -1.4)          # makes the other d chirality the valence edge
er1, xr1 = np.linalg.eigh(monolayer(lay1, K, PD_REV))
er2, xr2 = np.linalg.eigh(monolayer(lay2, K, PD_REV))
m_reversed = mo_momentum(xr1[:, 6])
tv_reversed = element(xr1, V12, xr2, 6)
assert abs(m_reversed + 2) < 1e-8 and tv_reversed < 1e-10

# ---------------- return of conduction hopping away from K ----------------


def conduction_at(q):
    k = K + q
    h1, h2 = monolayer(lay1, k), monolayer(lay2, k)
    v = lattice_sum(lay1, lay2, k, near_law)
    t = element(np.linalg.eigh(h1)[1], v, np.linalg.eigh(h2)[1], 7)
    levels = np.linalg.eigvalsh(join(h1, h2, v))
    return t, levels[15] - levels[14]


ex, ey = np.array([1.0, 0, 0]), np.array([0, 1.0, 0])
t_small, t_half = conduction_at(0.002 * ex)[0], conduction_at(0.001 * ex)[0]
t_y = conduction_at(0.002 * ey)[0]
assert abs(t_small / t_half - 2) < 0.05 and abs(t_y / t_small - 1) < 0.05
t_q, split_q = conduction_at(0.01 * ex)
assert abs(split_q / (2 * t_q) - 1) < 0.10
slope = t_small / 0.002
q_thermal = np.sqrt(2 * MASS * const.m_e * const.k * TEMP) / const.hbar * 1e-10
t_thermal, split_thermal = conduction_at(q_thermal * ex)

# ---------------- spin-orbit coupling ----------------
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
LS = sum(np.kron(block_diag(Lk, np.zeros((6, 6))), sk / 2)
         for Lk, sk in zip(L, pauli))
one = np.eye(2)
S1, S2 = np.kron(H1, one) + SOC * LS, np.kron(H2, one) + SOC * LS
VS = np.kron(V12, one)
es1, xs1 = np.linalg.eigh(S1)
xs2 = np.linalg.eigh(S2)[1]
spin_split = es1[13] - es1[12]
flip = np.max(abs(xs1[:, 14:16].conj().T @ VS @ xs2[:, 14:16]))
assert flip < 1e-10
# unequal spin-orbit constants keep C3 but break inversion
xs2_bad = np.linalg.eigh(np.kron(H2, one) + 2 * SOC * LS)[1]
flip_broken = np.max(abs(xs1[:, 14:16].conj().T @ VS @ xs2_bad[:, 14:16]))
assert flip_broken > 1e-5
ebs = np.linalg.eigvalsh(join(S1, S2, VS))
split_v_spin = ebs[27] - ebs[24]
assert abs(split_v_spin / np.hypot(spin_split, 2 * tv) - 1) < 0.02
assert max(abs(ebs[25] - ebs[24]), abs(ebs[29] - ebs[28])) < 1e-9

# ---------------- slip and gate field ----------------
slipped = make_layer(SITE_B + SLIP * ex, LAYER_DIST, -1)
x_slip = np.linalg.eigh(monolayer(slipped, K))[1]
t_slip = element(x1, lattice_sum(lay1, slipped, K, near_law), x_slip, 7)
assert t_slip > 1e-5
field_drop = FIELD_MV_CM * 1e8 * LAYER_DIST * 1e-10

# ---------------- printed numbers ----------------
print(f"lattice constant {A_LAT} A; S height {S_HEIGHT} A; layer distance {LAYER_DIST} A")
print(f"onsite d0, d1, d2, p: {E_D0}, {E_D1}, {E_D2}, {E_P} eV")
print(f"Mo-S sigma, pi: {PD[0]}, {PD[1]} eV")
print(f"Mo-Mo sigma, pi, delta: {DD[0]}, {DD[1]}, {DD[2]} eV")
print(f"interlayer S-S sigma, pi: {PP_INTER[0]}, {PP_INTER[1]} eV; decay {DECAY} A")
print(f"Mo-S direction cosines s, c: {s:.4f}, {c:.4f}")
print(f"S-S interlayer distance {R_SS:.3f} A; in-plane cosine squared {n_par2:.4f}")
print(f"d levels at K before Mo-S coupling, d0 and d2: {d0:.3f}, {d2:.3f} eV")
for b in ("v", "c", "u"):
    print(f"band {b}: Mo-S coupling {g[b]:.3f} eV, energy {e1[BANDS[b]]:.4f} eV, "
          f"S weight {weight[b]:.4f}")
    print(f"band {b}: m in layers 1, 2 = {momenta[b]}; J in layers 1, 2 = {labels[b]}")
print(f"monolayer gap at K: {e1[7] - e1[6]:.4f} eV")
print(f"valence hopping at K: {tv:.5f} eV; closed form {tv_formula:.5f} eV")
print(f"conduction hopping at K: {tc:.1e} eV")
print(f"bilayer valence splitting: {split_v:.5f} eV; twice hopping {2 * tv:.5f} eV")
print(f"bilayer conduction splitting: {split_c:.1e} eV")
print(f"conduction shift, full: {shift_c:.5f} eV; second order {shift_second:.5f} eV")
print(f"part of second-order shift from other layer's u: {terms[8]:.5f} eV")
for name in ("A", "B", "C"):
    print(f"turned layer, Mo at {name}: hopping v {stack_results[-1, name, 'v']:.5f} eV, "
          f"c {stack_results[-1, name, 'c']:.5f} eV")
for name in ("A", "B", "C"):
    print(f"unturned layer, Mo at {name}: hopping v {stack_results[1, name, 'v']:.5f} eV, "
          f"c {stack_results[1, name, 'c']:.5f} eV")
print(f"reversed-chirality control, Mo-S sigma, pi: {PD_REV[0]}, {PD_REV[1]} eV")
print(f"reversed control: valence m {m_reversed:.0f}, hopping {tv_reversed:.1e} eV")
print(f"with hopping tails to 9 A and added Mo terms: v {tv_wide:.5f} eV, c {tc_wide:.1e} eV")
print(f"conduction hopping over q, small q along x: {slope:.4f} eV A")
print(f"ratio of conduction hopping at q = 0.002 and 0.001 1/A: {t_small / t_half:.4f}")
print(f"ratio of conduction hopping for q along y and x: {t_y / t_small:.4f}")
print(f"rough mass {MASS} m_e, temperature {TEMP:.0f} K: thermal q {q_thermal:.4f} 1/A")
print(f"at thermal q along x: c hopping {t_thermal:.5f} eV, c splitting {split_thermal:.5f} eV")
print(f"Mo spin-orbit constant {SOC} eV; monolayer valence spin splitting {spin_split:.5f} eV")
print(f"bilayer valence splitting with spin-orbit: {split_v_spin:.5f} eV")
print(f"closed form with spin-orbit: {np.hypot(spin_split, 2 * tv):.5f} eV")
print(f"largest c-c element with spin-orbit: {flip:.1e} eV")
print(f"same, spin-orbit doubled in layer 2 only: {flip_broken:.2e} eV")
print(f"slip {SLIP} A along x: conduction hopping {t_slip:.5f} eV")
print(f"gate field {FIELD_MV_CM} MV/cm: unscreened layer energy offset {field_drop:.4f} eV")
print("all assertions hold")
```

It prints:

```
lattice constant 3.2 A; S height 1.6 A; layer distance 6.2 A
onsite d0, d1, d2, p: 0.0, 0.0, -1.3, -4.0 eV
Mo-S sigma, pi: -4.0, 0.6 eV
Mo-Mo sigma, pi, delta: -0.8, 0.4, 0.0 eV
interlayer S-S sigma, pi: 0.8, -0.1 eV; decay 0.5 A
Mo-S direction cosines s, c: 0.7559, 0.6547
S-S interlayer distance 3.523 A; in-plane cosine squared 0.2750
d levels at K before Mo-S coupling, d0 and d2: 0.600, -1.000 eV
band v: Mo-S coupling -1.800 eV, energy -0.1571 eV, S weight 0.1799
band v: m in layers 1, 2 = (2, -2); J in layers 1, 2 = (2, 2)
band c: Mo-S coupling -2.306 eV, energy 1.5569 eV, S weight 0.1469
band c: m in layers 1, 2 = (0, 0); J in layers 1, 2 = (0, 1)
band u: Mo-S coupling -4.561 eV, energy 2.3013 eV, S weight 0.3438
band u: m in layers 1, 2 = (-2, 2); J in layers 1, 2 = (1, 0)
monolayer gap at K: 1.7140 eV
valence hopping at K: 0.03339 eV; closed form 0.03339 eV
conduction hopping at K: 7.7e-17 eV
bilayer valence splitting: 0.06681 eV; twice hopping 0.06677 eV
bilayer conduction splitting: 4.4e-15 eV
conduction shift, full: -0.01171 eV; second order -0.01222 eV
part of second-order shift from other layer's u: -0.01232 eV
turned layer, Mo at A: hopping v 0.00000 eV, c 0.02727 eV
turned layer, Mo at B: hopping v 0.03339 eV, c 0.00000 eV
turned layer, Mo at C: hopping v 0.00000 eV, c 0.00000 eV
unturned layer, Mo at A: hopping v 0.02561 eV, c 0.02092 eV
unturned layer, Mo at B: hopping v 0.00000 eV, c 0.00000 eV
unturned layer, Mo at C: hopping v 0.00000 eV, c 0.00000 eV
reversed-chirality control, Mo-S sigma, pi: -2.6, -1.4 eV
reversed control: valence m -2, hopping 1.9e-17 eV
with hopping tails to 9 A and added Mo terms: v 0.04127 eV, c 4.3e-17 eV
conduction hopping over q, small q along x: 0.2482 eV A
ratio of conduction hopping at q = 0.002 and 0.001 1/A: 1.9963
ratio of conduction hopping for q along y and x: 1.0037
rough mass 0.5 m_e, temperature 300 K: thermal q 0.0582 1/A
at thermal q along x: c hopping 0.01279 eV, c splitting 0.02507 eV
Mo spin-orbit constant 0.08 eV; monolayer valence spin splitting 0.13169 eV
bilayer valence splitting with spin-orbit: 0.14756 eV
closed form with spin-orbit: 0.14765 eV
largest c-c element with spin-orbit: 1.4e-16 eV
same, spin-orbit doubled in layer 2 only: 3.19e-03 eV
slip 0.1 A along x: conduction hopping 0.00112 eV
gate field 1.0 MV/cm: unscreened layer energy offset 0.0620 eV
all assertions hold
```
